# Virtual-orbital level shifting in a two-level self-consistent problem: test program

```python
"""Level shifting in a two-orbital closed-shell self-consistent problem.

Result under test: diagonalizing F + shift*Q, with Q the projector on the
current virtual orbital, damps the occupied-virtual rotation but keeps the
stationary condition F_ov = 0. Near a solution the error is multiplied by
    m = (shift - kappa) / (gap + shift).
Symbols: theta = angle of the occupied orbital in an orthonormal basis (a, b),
o = occupied, v = virtual, gap = F_vv - F_oo,
kappa = 3(ov|ov) - (oo|vv), energy curvature E'' = 4(gap + kappa).
Energies are in eV, angles in radians unless printed in degrees.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, fci

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = const.physical_constants["atomic unit of electric field"][0] * 1e-9
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]


def wrap(angle):
    """Orbital angles are equivalent modulo pi."""
    return (angle + np.pi / 2) % np.pi - np.pi / 2


class TwoLevel:
    def __init__(self, h, eri, constant=0.0):
        self.h, self.eri, self.constant = h, eri, constant

    @staticmethod
    def orbitals(theta):
        c, s = np.cos(theta), np.sin(theta)
        return np.array([c, s]), np.array([-s, c])

    def energy(self, theta):
        o, _ = self.orbitals(theta)
        pair = np.outer(o, o).ravel()
        repulsion = pair @ self.eri.reshape(4, 4) @ pair
        return 2 * o @ self.h @ o + repulsion + self.constant

    def fock(self, theta):
        o, _ = self.orbitals(theta)
        density = np.outer(o, o)
        coulomb = np.einsum("pqrs,rs->pq", self.eri, density)
        exchange = np.einsum("prqs,rs->pq", self.eri, density)
        return self.h + 2 * coulomb - exchange

    def elements(self, theta):
        """Return F_ov and the gap F_vv - F_oo."""
        o, v = self.orbitals(theta)
        f = self.fock(theta)
        return o @ f @ v, v @ f @ v - o @ f @ o

    def kappa(self, theta):
        o, v = self.orbitals(theta)
        ov, oo, vv = np.outer(o, v), np.outer(o, o), np.outer(v, v)
        g = self.eri.reshape(4, 4)
        return 3 * ov.ravel() @ g @ ov.ravel() - oo.ravel() @ g @ vv.ravel()

    def rotation(self, theta, shift, projector_angle=None):
        """Rotation produced by one real diagonalization."""
        source = theta if projector_angle is None else projector_angle
        _, v = self.orbitals(source)
        _, vectors = np.linalg.eigh(self.fock(theta) + shift * np.outer(v, v))
        return wrap(np.arctan2(vectors[1, 0], vectors[0, 0]) - theta)

    def iterate(self, theta, shift, limit=1000, tol=1e-9):
        for count in range(limit):
            f_ov, gap = self.elements(theta)
            if abs(f_ov) < tol and gap + shift > 0:
                return theta, count, True
            theta = theta + self.rotation(theta, shift)
        return theta, limit, False

    def extremum(self, sign):
        """Lowest (sign=1) or highest (sign=-1) point of the energy curve."""
        grid = np.linspace(-np.pi / 2, np.pi / 2, 721)
        start = grid[np.argmin([sign * self.energy(x) for x in grid])]
        return brentq(lambda x: self.elements(x)[0], start - 0.01,
                      start + 0.01, xtol=1e-14)


def hydrogen(distance_nm, field_v_nm, basis):
    half = distance_nm / BOHR_NM / 2
    mol = gto.M(atom=[["H", (0, 0, -half)], ["H", (0, 0, half)]],
                basis=basis, unit="Bohr", verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    core = core + field_v_nm / FIELD_AU * mol.intor("int1e_r")[2]
    return mol, core


def minimal_model(distance_nm, field_v_nm):
    mol, core = hydrogen(distance_nm, field_v_nm, "sto-3g")
    values, vectors = np.linalg.eigh(mol.intor("int1e_ovlp"))
    x = vectors @ np.diag(values ** -0.5) @ vectors.T
    h = x @ core @ x
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), x, x, x, x)
    model = TwoLevel(h * HARTREE, eri * HARTREE, mol.energy_nuc() * HARTREE)
    e_ci = fci.direct_spin1.kernel(h, eri, 2, 2)[0] + mol.energy_nuc()
    return model, x, e_ci * HARTREE


def pyscf_energy(distance_nm, field_v_nm, basis, shift_ev, guess=None):
    mol, core = hydrogen(distance_nm, field_v_nm, basis)
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: core
    mf.level_shift = shift_ev / HARTREE
    mf.conv_tol, mf.max_cycle = 1e-11, 300
    if guess is not None:
        mf.diis = False
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return energy * HARTREE


stretched, near, field = 0.30, 0.074, 3.0
theta_start = 0.3
model, lowdin, e_ci = minimal_model(stretched, field)

# Energy gradient, curvature and rotation angle against direct computation
rng = np.random.default_rng(4)
for theta in rng.uniform(-1.5, 1.5, 12):
    f_ov, gap = model.elements(theta)
    d = 1e-3
    e_m, e_0, e_p = (model.energy(theta + k * d) for k in (-1, 0, 1))
    assert abs((e_p - e_m) / (2 * d) - 4 * f_ov) < 1e-3
    curvature = 4 * (gap + model.kappa(theta))
    assert abs((e_p - 2 * e_0 + e_m) / d ** 2 - curvature) < 1e-3
    previous = np.inf
    for shift in (0.0, 3.0, 10.0, 30.0, 100.0):
        turn = model.rotation(theta, shift)
        formula = 0.5 * np.arctan2(-2 * f_ov, gap + shift)
        assert abs(wrap(turn - formula)) < 1e-9
        assert abs(turn) < previous
        previous = abs(turn)
    assert abs(model.rotation(theta, 1e4) * (gap + 1e4) / -f_ov - 1) < 1e-4

# Stationary solution, found from the energy without any iteration of F
theta_min = model.extremum(1)
direct = minimize_scalar(model.energy, bounds=(theta_min - 0.2, theta_min + 0.3),
                         method="bounded", options={"xatol": 1e-9})
assert abs(direct.x - theta_min) < 1e-5
f_min, gap = model.elements(theta_min)
kappa = model.kappa(theta_min)
critical = (kappa - gap) / 2
occ, virt = model.orbitals(theta_min)
f_matrix = model.fock(theta_min)
e_occ, e_virt = occ @ f_matrix @ occ, virt @ f_matrix @ virt
e_rhf = model.energy(theta_min)


def multiplier(system, theta, shift, d=1e-4):
    """Derivative of the actual diagonalization map."""
    return 1 + (system.rotation(theta + d, shift)
                - system.rotation(theta - d, shift)) / (2 * d)


for shift in (0.0, 1.0, 5.0, kappa, 40.0):
    predicted = (shift - kappa) / (gap + shift)
    assert abs(multiplier(model, theta_min, shift) - predicted) < 1e-5
    levels = np.linalg.eigvalsh(f_matrix + shift * np.outer(virt, virt))
    assert np.allclose(levels, [e_occ, e_virt + shift], atol=1e-8)

# Both sides of the local convergence threshold
above, _, _ = model.iterate(theta_min + 1e-3, 1.1 * critical, 1500)
assert abs(wrap(above - theta_min)) < 1e-7
below, _, _ = model.iterate(theta_min + 1e-3, 0.9 * critical, 1500)
below_next = below + model.rotation(below, 0.9 * critical)
assert min(abs(wrap(below - theta_min)), abs(wrap(below_next - theta_min))) > 0.01

# An energy maximum repels the iteration for every admissible shift
theta_max = model.extremum(-1)
gap_max = model.elements(theta_max)[1]
for excess in (3.0, 10.0, 40.0):
    assert multiplier(model, theta_max, excess - gap_max) > 1

# Sufficient shift for energy descent from any start
grid = np.linspace(-np.pi / 2, np.pi / 2, 1441)
gaps = np.array([model.elements(x)[1] for x in grid])
curvatures = 4 * (gaps + np.array([model.kappa(x) for x in grid]))
max_curvature = curvatures.max()
global_shift = max_curvature / 8 - gaps.min()
safe_shift = 1.01 * global_shift
for theta in np.linspace(-1.5, 1.5, 20):
    for _ in range(200):
        local_gap = model.elements(theta)[1]
        turn = model.rotation(theta, safe_shift)
        drop = model.energy(theta) - model.energy(theta + turn)
        bound = (4 * (local_gap + safe_shift) - max_curvature / 2) * turn ** 2
        assert bound >= 0 and drop >= bound - 1e-9
        theta += turn
    assert abs(model.elements(theta)[0]) < 1e-6

# Runs from one polarized start
rows = []
for shift in (0.0, 1.0, 5.0, 12.0, 40.0):
    m = (shift - kappa) / (gap + shift)
    final, count, converged = model.iterate(theta_start, shift)
    assert converged == (abs(m) < 1)
    if converged:
        assert abs(wrap(final - theta_min)) < 1e-7
        assert abs(model.energy(final) - e_rhf) < 1e-8
    first = np.degrees(model.rotation(theta_start, shift))
    rows.append((shift, first, m, count, converged))

cycle_a, _, _ = model.iterate(theta_start, 0.0)
cycle_b = cycle_a + model.rotation(cycle_a, 0.0)
cycle_c = cycle_b + model.rotation(cycle_b, 0.0)
assert abs(wrap(cycle_c - cycle_a)) < 1e-7 < abs(wrap(cycle_b - cycle_a))

# A projector frozen at the initial guess moves the true solution
frozen_turn = model.rotation(theta_min, 12.0, projector_angle=theta_start)
assert abs(frozen_turn) > 1e-2
assert abs(model.rotation(theta_min, 12.0)) < 1e-9

# Independent Hartree-Fock program, same start, no convergence acceleration
start_orbital = lowdin @ model.orbitals(theta_start)[0]
e_pyscf = pyscf_energy(stretched, field, "sto-3g", 12.0,
                       2 * np.outer(start_orbital, start_orbital))
assert abs(e_pyscf - e_rhf) < 1e-6

# Two-site model: hopping 1 eV, on-site repulsion 4 eV
hop, repulsion = 1.0, 4.0
site_eri = np.zeros((2, 2, 2, 2))
site_eri[0, 0, 0, 0] = site_eri[1, 1, 1, 1] = repulsion
site = TwoLevel(np.array([[0.0, -hop], [-hop, 0.0]]), site_eri)
upper, lower = -np.pi / 4, np.pi / 4
site_start = upper + 0.05
small_end, _, small_ok = site.iterate(site_start, 1.5)
large_end, _, large_ok = site.iterate(site_start, 5.0)
assert small_ok and abs(wrap(small_end - lower)) < 1e-7
assert large_ok and abs(wrap(large_end - upper)) < 1e-7
upper_gap = site.elements(upper)[1]
assert upper_gap < 0

# Effects left out of the two-orbital Hartree-Fock treatment
near_model, _, near_ci = minimal_model(near, field)
near_rhf = near_model.energy(near_model.extremum(1))
big_far = pyscf_energy(stretched, field, "cc-pvtz", 10.0)
big_near = pyscf_energy(near, field, "cc-pvtz", 0.0)
assert e_ci < e_rhf and near_ci < near_rhf
width = RYDBERG / field * 1e-9


def decay(x):
    barrier = max(RYDBERG - field * 1e9 * x, 0.0) * const.e
    return 2 * np.sqrt(2 * const.m_e * barrier) / const.hbar


exponent = width * quad(lambda u: decay(u * width), 0, 1)[0]

print(f"H-H distance: {stretched:.3f} nm; axial field: {field:.1f} V/nm")
print(f"start angle: {np.degrees(theta_start):.3f} degrees")
print(f"start electrons on a: {2*np.cos(theta_start)**2:.4f}")
print(f"start F_ov: {model.elements(theta_start)[0]:.4f} eV")
print(f"start gap: {model.elements(theta_start)[1]:.4f} eV")
print(f"solution angle: {np.degrees(theta_min):.4f} degrees")
print(f"solution electrons on a: {2*np.cos(theta_min)**2:.4f}")
print(f"solution electrons on b: {2*np.sin(theta_min)**2:.4f}")
print(f"occupied level: {e_occ:.4f} eV")
print(f"virtual level, unshifted: {e_virt:.4f} eV")
print(f"virtual level with 12 eV shift: {e_virt + 12:.4f} eV")
print(f"gap at solution: {gap:.4f} eV")
print(f"kappa at solution: {kappa:.4f} eV")
print(f"energy curvature: {4*(gap+kappa):.4f} eV/rad^2")
print(f"critical shift: {critical:.4f} eV = {critical/HARTREE:.5f} hartree")
print(f"best local shift: {kappa:.4f} eV = {kappa/HARTREE:.5f} hartree")
print(f"largest curvature: {max_curvature:.4f} eV/rad^2")
print(f"smallest gap on the curve: {gaps.min():.4f} eV")
print(f"shift sufficient for descent: {global_shift:.4f} eV")
for shift, first, m, count, converged in rows:
    state = f"{count} diagonalizations" if converged else "not converged"
    print(f"shift {shift:.1f} eV: first turn {first:.3f} deg, m {m:.4f}, {state}")
print(f"unshifted cycle, electrons on a: {2*np.cos(cycle_a)**2:.4f}"
      f" and {2*np.cos(cycle_b)**2:.4f}")
print(f"frozen 12 eV projector turns solution by {np.degrees(frozen_turn):.3f} deg")
print(f"two-site model: hopping {hop:.1f} eV, repulsion {repulsion:.1f} eV")
print(f"two-site start angle: {np.degrees(site_start):.3f} degrees")
print(f"two-site upper-solution gap: {upper_gap:.3f} eV")
print(f"two-site energy reached with 1.5 eV shift: {site.energy(small_end):.4f} eV")
print(f"two-site energy reached with 5.0 eV shift: {site.energy(large_end):.4f} eV")
print(f"RHF/STO-3G energy, stretched: {e_rhf:.4f} eV")
print(f"PySCF RHF/STO-3G energy, stretched: {e_pyscf:.4f} eV")
print(f"full CI/STO-3G energy, stretched: {e_ci:.4f} eV")
print(f"RHF correlation error, stretched: {e_rhf-e_ci:.4f} eV")
print(f"RHF correlation error at {near:.3f} nm: {near_rhf-near_ci:.4f} eV")
print(f"stretching energy, RHF/STO-3G: {e_rhf-near_rhf:.4f} eV")
print(f"stretching energy, full CI/STO-3G: {e_ci-near_ci:.4f} eV")
print(f"stretching energy, RHF/cc-pVTZ: {big_far-big_near:.4f} eV")
print(f"basis lowering of stretched RHF energy: {e_rhf-big_far:.4f} eV")
print(f"H-atom field-ionization exponent: {exponent:.2f} (dimensionless)")
print("finished without a failed check")
```

It prints:

```
H-H distance: 0.300 nm; axial field: 3.0 V/nm
start angle: 17.189 degrees
start electrons on a: 1.8253
start F_ov: -3.7916 eV
start gap: -5.2083 eV
solution angle: 43.4727 degrees
solution electrons on a: 1.0533
solution electrons on b: 0.9467
occupied level: -4.9131 eV
virtual level, unshifted: 0.4923 eV
virtual level with 12 eV shift: 12.4923 eV
gap at solution: 5.4053 eV
kappa at solution: 11.4407 eV
energy curvature: 67.3840 eV/rad^2
critical shift: 3.0177 eV = 0.11090 hartree
best local shift: 11.4407 eV = 0.42044 hartree
largest curvature: 67.5901 eV/rad^2
smallest gap on the curve: -12.3926 eV
shift sufficient for descent: 20.8414 eV
shift 0.0 eV: first turn 62.241 deg, m -2.1166, not converged
shift 1.0 eV: first turn 59.514 deg, m -1.6300, not converged
shift 5.0 eV: first turn 45.787 deg, m -0.6190, 49 diagonalizations
shift 12.0 eV: first turn 24.076 deg, m 0.0321, 7 diagonalizations
shift 40.0 eV: first turn 6.148 deg, m 0.6290, 51 diagonalizations
unshifted cycle, electrons on a: 1.9962 and 0.0047
frozen 12 eV projector turns solution by -18.441 deg
two-site model: hopping 1.0 eV, repulsion 4.0 eV
two-site start angle: -42.135 degrees
two-site upper-solution gap: -2.000 eV
two-site energy reached with 1.5 eV shift: 0.0000 eV
two-site energy reached with 5.0 eV shift: 4.0000 eV
RHF/STO-3G energy, stretched: -17.8760 eV
PySCF RHF/STO-3G energy, stretched: -17.8760 eV
full CI/STO-3G energy, stretched: -25.4055 eV
RHF correlation error, stretched: 7.5295 eV
RHF correlation error at 0.074 nm: 0.5584 eV
stretching energy, RHF/STO-3G: 12.5140 eV
stretching energy, full CI/STO-3G: 5.5429 eV
stretching energy, RHF/cc-pVTZ: 8.1557 eV
basis lowering of stretched RHF energy: 4.8010 eV
H-atom field-ionization exponent: 114.27 (dimensionless)
finished without a failed check
```
